# Longitudinal–transverse optical splitting in PbTe from its Born charge

## Problem

Lead telluride has the rocksalt structure, with one Pb and one Te atom in each primitive cell. Take a Born charge of $+6$ on Pb and $-6$ on Te (in units of $e$), an electronic relative permittivity $\varepsilon_\infty=33$ and a primitive-cell volume $V=67.4$ Å$^3$. The atomic masses are 207.2 u and 127.6 u.

Let $f_{LO}$ and $f_{TO}$ be the frequencies of the longitudinal and transverse optical vibrations at long wavelength. Calculate

$$\Delta f=\sqrt{f_{LO}^2-f_{TO}^2}.$$

Treat the crystal as a harmonic insulator whose electrons follow the atoms without delay. Use SI units.

## Hints

1. At long wavelength, all Pb atoms in a region move together against all Te atoms. One coordinate, the relative displacement $u=u_{Pb}-u_{Te}$, is enough.
2. The Born charge $Z$ is defined by the electric dipole that a cell gains per unit displacement when the macroscopic field is zero. The same number gives the force on the atom in a macroscopic field.
3. Ask which macroscopic field $E$ accompanies each wave. Without retardation, $\nabla\times\mathbf E=0$; without free charge, $\nabla\cdot\mathbf D=0$.
4. Only one of the two waves carries a field. That field acts as an additional spring.
5. The relation between stiffness and frequency contains the angular frequency $\omega=2\pi f$.

## Full solution

### Forces and polarization

Write the energy of one cell in a given macroscopic field $E$, to second order, for displacement and field along one axis:

$$H(u,E)=\tfrac12 k u^2-Ze\,uE-\tfrac12\varepsilon_0(\varepsilon_\infty-1)V E^2 .$$

The constant $k$ is the stiffness at zero macroscopic field. It includes short-range forces and the local electric fields inside the cell. Cubic symmetry makes $k$, $Z$ and $\varepsilon_\infty$ independent of direction.

The force on the relative coordinate is $-\partial H/\partial u$, and the cell dipole is $-\partial H/\partial E$:

$$F=-ku+ZeE,\qquad PV=Ze\,u+\varepsilon_0(\varepsilon_\infty-1)VE .$$

Both mixed terms come from the single term $-ZeuE$, which is why the same $Z$ appears in each. Dividing the second relation by $V$ gives the polarization

$$P=\frac{Zeu}{V}+\varepsilon_0(\varepsilon_\infty-1)E. \tag{1}$$

The forces on the two atoms are equal and opposite:

$$M_{Pb}\ddot u_{Pb}=F,\qquad M_{Te}\ddot u_{Te}=-F .$$

Divide each equation by its mass and subtract:

$$\ddot u=\left(\frac1{M_{Pb}}+\frac1{M_{Te}}\right)F=\frac{F}{\mu},\qquad \mu=\frac{M_{Pb}M_{Te}}{M_{Pb}+M_{Te}} .$$

Hence

$$\mu\ddot u=-ku+ZeE. \tag{2}$$

### The transverse wave

For a plane wave with wavevector $\mathbf q$, the condition $\nabla\times\mathbf E=0$ becomes $\mathbf q\times\mathbf E=0$, so $\mathbf E$ is parallel to $\mathbf q$. In a transverse wave $\mathbf u$ is perpendicular to $\mathbf q$ and contributes nothing to $\mathbf q\cdot\mathbf P$. By (1), the condition $\mathbf q\cdot\mathbf D=0$, with $\mathbf D=\varepsilon_0\mathbf E+\mathbf P$, then reads

$$\varepsilon_0\varepsilon_\infty\,\mathbf q\cdot\mathbf E=0 .$$

A field that is parallel to $\mathbf q$ and has no component along $\mathbf q$ is zero. Equation (2) reduces to $\mu\ddot u=-ku$, so

$$k=\mu\omega_{TO}^2 .$$

### The longitudinal wave

Now $\mathbf u$, $\mathbf E$, $\mathbf P$ and $\mathbf D$ all lie along $\mathbf q$. The condition $\mathbf q\cdot\mathbf D=0$ therefore requires $D=0$. Using (1),

$$0=\varepsilon_0E+P=\varepsilon_0\varepsilon_\infty E+\frac{Zeu}{V},$$

$$E=-\frac{Zeu}{\varepsilon_0\varepsilon_\infty V}. \tag{3}$$

The minus sign means that the field opposes the displacement. Insert (3) into (2):

$$\mu\ddot u=-\left(\mu\omega_{TO}^2+\frac{Z^2e^2}{\varepsilon_0\varepsilon_\infty V}\right)u .$$

For oscillation at $\omega_{LO}$, $\ddot u=-\omega_{LO}^2u$. Dividing by $-\mu u$ and moving $\omega_{TO}^2$ to the left gives

$$\boxed{\omega_{LO}^2-\omega_{TO}^2=\frac{Z^2e^2}{\varepsilon_0\varepsilon_\infty\mu V}} \tag{4}$$

One factor $Z$ comes from producing the field and the other from feeling it. There is one factor $\varepsilon_\infty$ because the electrons screen the field once; their part in the dipole at zero field, and in the force per unit field, is already inside $Z$.

### Numbers

The reduced mass is

$$\mu=\frac{207.2\times127.6}{207.2+127.6}\ \text{u}=78.97\ \text{u}=1.311\times10^{-25}\ \text{kg}.$$

With $V=67.4\times10^{-30}$ m$^3$, the electrical stiffness for unit charge and no screening is

$$\frac{e^2}{\varepsilon_0V}=43.01\ \text{N/m}.$$

The longitudinal wave therefore gains the stiffness

$$\frac{6^2}{33}\times43.01\ \text{N/m}=46.92\ \text{N/m}.$$

Dividing by the reduced mass,

$$\omega_{LO}^2-\omega_{TO}^2=\frac{46.92}{1.311\times10^{-25}}\ \text{s}^{-2}=3.58\times10^{26}\ \text{s}^{-2}.$$

The square root is $18.92$ rad/ps. Division by $2\pi$ gives

$$\boxed{\Delta f=3.01\ \text{THz}},$$

or about 100 cm$^{-1}$ as a wavenumber. This is not the gap $f_{LO}-f_{TO}$, which needs a separate value of $f_{TO}$.

### What the number says about the bond

Equation (4) is linear in $Z$ after the root is taken. With $V$, $\mu$ and $\varepsilon_\infty$ fixed, the nominal valence charge $Z=2$ would give 1.00 THz, one third of the result. The charge of 6 means that moving an atom also displaces electronic charge, well beyond the rigid motion of a doubly charged ion. One possible interpretation is that $p$ electrons are shared between neighbouring bonds and shift along them when an atom moves; (4) alone cannot establish this.

A simple model shows why a Born charge must not be read as a count of transferred electrons. Place ions of static charge $\pm ze$ and total polarizability $\alpha$ in each cell. At zero macroscopic field, cubic symmetry gives the local field $P/(3\varepsilon_0)$, so the cell dipole $p=PV$ obeys

$$p=zeu+\alpha\frac{p}{3\varepsilon_0V}
\quad\Longrightarrow\quad
p=\frac{zeu}{1-\alpha/(3\varepsilon_0V)} .$$

In the same model, a macroscopic field $E$ with the ions held still gives $p=\alpha[E+p/(3\varepsilon_0V)]$. Put $s=\alpha/(3\varepsilon_0V)$. Then $p(1-s)=3s\,\varepsilon_0VE$, and since $p=\varepsilon_0(\varepsilon_\infty-1)VE$,

$$\varepsilon_\infty-1=\frac{3s}{1-s},\qquad
s=\frac{\varepsilon_\infty-1}{\varepsilon_\infty+2},\qquad
1-s=\frac{3}{\varepsilon_\infty+2}.$$

The Born charge is therefore $Z=z(\varepsilon_\infty+2)/3$. For $\varepsilon_\infty=33$, a static charge of only $z=0.514$ yields $Z=6$. Point polarizabilities are a poor picture of the extended electrons in PbTe, so 0.514 is a property of the model and not an estimate of the real ionic charge.

This point lattice also provides a test of (4). Its dipole fields were summed numerically at small wavevector, and its two optical frequencies were found separately from the equations of motion. For the present $Z$ and $\varepsilon_\infty$ the root was again 3.011 THz. Over eight cases, combining $(\varepsilon_\infty,Z)=(33,6)$ and $(4,1.5)$, transverse frequencies of 0.5 and 1.0 THz, and wavevectors along [100] and [111], the squared splitting differed by at most $7\times10^{-9}$ of its value from (4) evaluated with the charge and permittivity computed for the same lattice at the same wavevector. These differ slightly from the nominal pairs because the wavevector is small but not zero. This tests the relation, not the input data for PbTe.

### Limits and accuracy

If $Z=0$, the splitting vanishes. This happens in an elemental crystal of diamond structure: inversion exchanges its two atoms and makes their Born charges equal, while charge neutrality makes their sum zero. At fixed $Z$, a larger $\varepsilon_\infty$ weakens the splitting. A large Born charge and a large electronic permittivity thus act against each other in (4).

The result is only as precise as its inputs. Changing one input at a time:

- $Z=5.5$ gives 2.76 THz, and $Z=6.5$ gives 3.26 THz.
- $\varepsilon_\infty=30$ gives 3.16 THz, and $\varepsilon_\infty=36$ gives 2.88 THz.
- Warming by 300 K with a rough linear expansion coefficient of $2\times10^{-5}$ K$^{-1}$ lowers the root by 0.9%, if $Z$ and $\varepsilon_\infty$ stay fixed.

"Long wavelength" has two sides. The wavelength must be long compared with the cell, but short enough for retardation to be negligible, and the sample is taken to be much larger than the wavelength, so that the effect of its surfaces on the field can be neglected. With retardation, a transverse wave obeys $c^2q^2=\varepsilon(\omega)\omega^2$. For $f_{TO}=1$ THz and $q=0.0097$ nm$^{-1}$, one thousandth of $2\pi/a$ with $a=6.46$ Å the cubic lattice constant, this lowers the transverse frequency by 0.07%. The wavelength there is a thousand lattice constants, so both conditions on the wavelength are well satisfied.

## Variation 1: the modes and the static permittivity

**Question.** Near room temperature, take the rough value $f_{TO}=1$ THz. Find $f_{LO}$ and the static permittivity $\varepsilon_s$.

**Solution.** From the definition of $\Delta f$,

$$f_{LO}=\sqrt{1.0^2+3.011^2}\ \text{THz}=3.17\ \text{THz}.$$

The gap is 2.17 THz, clearly different from $\Delta f$.

In a static field $\ddot u=0$, so (2) gives $u=ZeE/(\mu\omega_{TO}^2)$. Put this into (1) and use $\varepsilon_s=1+P/(\varepsilon_0E)$:

$$\varepsilon_s=\varepsilon_\infty+\frac{Z^2e^2}{\varepsilon_0V\mu\omega_{TO}^2}.$$

By (4), the last term equals $\varepsilon_\infty(\omega_{LO}^2-\omega_{TO}^2)/\omega_{TO}^2$. Therefore

$$\varepsilon_s=\varepsilon_\infty\frac{\omega_{LO}^2}{\omega_{TO}^2}=332 .$$

About nine tenths of this permittivity comes from moving atoms. Since $f_{TO}$ is rough, "a few hundred" is all that the estimate supports.

If the transverse mode softens to 0.5 THz while $Z$, $\varepsilon_\infty$ and $V$ stay fixed, $f_{LO}$ falls only to 3.05 THz. The lattice part of $\varepsilon_s$ varies as $1/f_{TO}^2$ and becomes four times larger. In the limit $f_{TO}\to0$, the longitudinal frequency tends to $\Delta f$ while the static permittivity diverges: the lattice approaches a ferroelectric instability, but the longitudinal wave stays stiff because it carries its own opposing field.

## Variation 2: a doped crystal

**Question.** Real PbTe contains free carriers. How do they change the longitudinal mode? Keep $f_{TO}=1$ THz and take a rough conductivity mass $m=0.05\,m_e$ and mobility 1000 cm$^2$/Vs.

**Solution.** Let all quantities vary as $e^{-i\omega t}$. Equation (2) gives

$$u=\frac{ZeE}{\mu(\omega_{TO}^2-\omega^2)} .$$

A carrier of charge $-e$, displacement $x$ and damping rate $\gamma$ obeys $m\ddot x+m\gamma\dot x=-eE$. Since $\ddot x=-\omega^2x$ and $\dot x=-i\omega x$,

$$x=\frac{eE}{m\,\omega(\omega+i\gamma)} .$$

For density $n$, the carriers add $-nex$ to the polarization. Define $\omega_p^2=ne^2/(\varepsilon_0\varepsilon_\infty m)$ and $\Delta^2=\omega_{LO}^2-\omega_{TO}^2$, where $\omega_{LO}$ still denotes the carrier-free value. The total permittivity is then

$$\varepsilon(\omega)=\varepsilon_\infty\left[1+\frac{\Delta^2}{\omega_{TO}^2-\omega^2}-\frac{\omega_p^2}{\omega(\omega+i\gamma)}\right].$$

With carrier charge included in $D$, a longitudinal wave again needs $D=0$, hence $\varepsilon(\omega)=0$. For $\gamma=0$, multiply the bracket by $-\omega^2(\omega_{TO}^2-\omega^2)$ and collect powers:

$$\omega^4-(\omega_{LO}^2+\omega_p^2)\omega^2+\omega_p^2\omega_{TO}^2=0 .$$

There are two mixed vibrations of lattice and carriers. The plasma frequency $\omega_p/2\pi$ equals $\Delta f$ at $n=1.9\times10^{17}$ cm$^{-3}$, so without damping the carrier effect is large near and above this density: there the two modes lie at 0.70 and 4.32 THz. The damping introduced next reduces this to one oscillating mode at 3.53 THz with width 1.29 THz.

Damping also matters. The assumed mobility $\mu_c$ gives $\gamma=e/(m\mu_c)$, or $\gamma/2\pi=5.6$ THz. The zeros of $\varepsilon(\omega)$ are then complex; the full width quoted below is $-2\,\mathrm{Im}\,\omega/2\pi$.

- At $10^{16}$ cm$^{-3}$, the oscillating mode lies at 3.19 THz with width 0.06 THz.
- At $10^{17}$ cm$^{-3}$, it lies at 3.35 THz with width 0.65 THz.
- At $10^{18}$ cm$^{-3}$, there are modes at 0.82 and 6.94 THz, with widths 0.97 and 4.62 THz.

At the two lower densities the undamped equation has a second, low-frequency mode, at 0.22 and 0.58 THz. With this damping it no longer oscillates. At the highest density the lower mode is wider than its own frequency, so it is hardly a vibration in the usual sense.

### Comparison with real material

The given $Z$, $\varepsilon_\infty$ and $V$ are rounded values meant to represent PbTe, not a fit to a particular sample. The assumption of an insulator is easily broken, because native defects and doping often give $10^{17}$ to $10^{19}$ carriers per cm$^3$. In the present model, $10^{17}$ cm$^{-3}$ moves the longitudinal mode from 3.17 to 3.35 THz, and $10^{18}$ cm$^{-3}$ replaces it by two broad mixed modes. These complex zeros are not exactly peak positions: the loss function $-\mathrm{Im}\,1/\varepsilon$ of this model has its main peak at 3.38 THz for $10^{17}$ cm$^{-3}$, and for $10^{18}$ cm$^{-3}$ it peaks at 6.97 THz with only a weak maximum, about 40 times lower, near 0.5 THz. A measured longitudinal peak can therefore be put into (4) only when the carrier density is low or its effect has been removed. The carrier estimate itself omits the energy dependence of the mass and the wavevector dependence of the carrier response. With the assumed mass and mobility, a nondegenerate carrier at 300 K has a thermal speed near $5\times10^5$ m/s and travels about 15 nm between collisions; near $10^{19}$ cm$^{-3}$ the carriers are degenerate and both values are larger. The modes listed above therefore apply only when $q$ is well below the inverse of this length, 0.07 nm$^{-1}$, a stricter condition than a wavelength long compared with the cell. In a classical relaxation-time model of the carrier response, the lower mode at $10^{18}$ cm$^{-3}$ moves from 0.82 THz to 0.85 THz at $q=0.01$ nm$^{-1}$ and to 1.02 THz at $q=0.03$ nm$^{-1}$, so the list is good to a few per cent only up to about 0.01 nm$^{-1}$.

The transverse mode of PbTe is also strongly anharmonic. Its broadening is not estimated here, and it limits how sharply a single $f_{TO}$ can be defined. Equation (4) does not carry over unchanged to GeTe: its room-temperature crystal is not cubic, so $Z$ and $\varepsilon_\infty$ depend on direction, and its hole density is usually high enough for free-carrier screening to be essential.

The numerical output below lists the main inputs and results.

## Computed values

```
Born charge: 6.0 e; electronic permittivity: 33.0
primitive-cell volume: 67.4 A^3
cubic lattice constant: 6.460 A
atomic masses Pb, Te: 207.2, 127.6 u
reduced mass: 78.97 u = 1.3113e-25 kg
e^2/(eps0 V): 43.01 N/m
added longitudinal stiffness: 46.92 N/m
difference of squared angular frequencies: 3.5785e+26 rad^2/s^2
its square root: 18.92 rad/ps
RESULT sqrt(f_LO^2-f_TO^2): 3.011 THz
same in wavenumbers: 100.4 cm^-1
same root from microscopic lattice: 3.011 THz
ionic point charge in that lattice: 0.514 e
worst relative error of squared splitting: 6.7e-09
rough TO frequency taken: 1.0 THz
LO frequency: 3.17 THz; gap LO-TO: 2.17 THz
static permittivity: 332
root with nominal charge 2 e: 1.004 THz
root with Born charge 5.5 e: 2.760 THz
root with Born charge 6.5 e: 3.262 THz
root with permittivity 30: 3.158 THz
root with permittivity 36: 2.883 THz
LO frequency if TO is 0.5 THz: 3.05 THz
linear expansion 2e-05 /K over 300 K
change of root by expansion: -0.89 %
wavevector 0.001*2pi/a: 0.00973 nm^-1
TO shift by retardation there: -0.069 %
carrier mass: 0.05 m_e; mobility: 1000 cm2/Vs
carrier damping rate/(2 pi): 5.60 THz
density where plasma frequency equals root: 1.86e+17 cm^-3
n=1e+16 cm^-3: plasma frequency 0.70 THz
  undamped modes: 0.22, 3.24 THz
  damped mode: 3.19 THz, full width 0.06 THz
n=1e+17 cm^-3: plasma frequency 2.21 THz
  undamped modes: 0.58, 3.82 THz
  damped mode: 3.35 THz, full width 0.65 THz
n=1e+18 cm^-3: plasma frequency 6.99 THz
  undamped modes: 0.92, 7.62 THz
  damped mode: 0.82 THz, full width 0.97 THz
  damped mode: 6.94 THz, full width 4.62 THz
```
